# Pauli depletion between two filled orbitals and the push-back dipole: test program

```python
"""
Result under test: two doubly occupied real orbitals a, b with overlap S have,
after antisymmetrisation, the density
    n = 2 (a^2 + b^2 - 2 S a b) / (1 - S^2),
which is depleted where S a b > 0 and |ln|a/b|| < arccosh(1/|S|).
The first moment of the change (electron number times length) is
    M = 4 S^2/(1-S^2) * [ (z_a + z_b)/2 - <a|z|b>/S ].
Symbols: a = metal orbital at z = 0, b = molecular orbital at z = gap;
sigma = rms spread along z of the orbital's density; area = area per pair.
M < 0 means electrons pushed towards the metal. Lengths are in nm.
"""
from itertools import permutations
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid
from scipy.linalg import block_diag
from scipy.optimize import brentq
from pyscf import gto, scf

bohr = const.value('Bohr radius') * 1e9
rydberg = const.value('Rydberg constant times hc in eV')
hartree = 2 * rydberg

# ---------- example parameters (round values) ----------
sig_a, sig_b, gap, area = 0.10, 0.06, 0.30, 0.15

# ---------- cylindrical quadrature grid ----------
z_line = np.linspace(-1.0, 1.2, 441)
dz = z_line[1] - z_line[0]
x, w = np.polynomial.legendre.leggauss(80)
rho_line, rho_w = 0.5 * (x + 1), 0.5 * w
Z, RHO = np.meshgrid(z_line, rho_line, indexing='ij')
ring = 2 * np.pi * rho_line * rho_w
WEIGHT = dz * np.ones_like(Z) * ring


def integral(f):
    return float(np.sum(WEIGHT * f))


def gaussian(sigma, z0, z=Z, rho=RHO):
    e = 1 / (4 * sigma**2)
    return (2 * e / np.pi)**0.75 * np.exp(-e * ((z - z0)**2 + rho**2))


def determinant_density(orbitals, spins):
    """Density of a determinant from the explicit sum over permutations."""
    size = len(orbitals)
    G = np.array([[integral(p * q) if s == t else 0.0
                   for q, t in zip(orbitals, spins)]
                  for p, s in zip(orbitals, spins)])
    norm, dens = 0.0, np.zeros_like(Z)
    for perm in permutations(range(size)):
        sign = round(np.linalg.det(np.eye(size)[list(perm)]))
        norm += sign * np.prod([G[j, perm[j]] for j in range(size)])
        for k in range(size):
            if spins[k] == spins[perm[k]]:
                rest = np.prod([G[j, perm[j]] for j in range(size) if j != k])
                dens += sign * rest * orbitals[k] * orbitals[perm[k]]
    return dens / norm


def moment_by_definition(p, q):
    n_det = determinant_density([p, p, q, q], [0, 1, 0, 1])
    return integral(Z * (n_det - 2 * p**2 - 2 * q**2))


def moment_general(p, q):
    s = integral(p * q)
    mid = 0.5 * (integral(Z * p * p) + integral(Z * q * q))
    return 4 * s**2 / (1 - s**2) * (mid - integral(Z * p * q) / s)


def overlap_gauss(d, sa=sig_a, sb=sig_b):
    q = sa**2 + sb**2
    return (2 * sa * sb / q)**1.5 * np.exp(-d**2 / (4 * q))


def moment_gauss(d, sa=sig_a, sb=sig_b):
    s2 = overlap_gauss(d, sa, sb)**2
    return -2 * s2 * d / (1 - s2) * (sa**2 - sb**2) / (sa**2 + sb**2)


def work_step(moment):
    """Rydberg form 8 pi M / area, converted to eV."""
    return 8 * np.pi * rydberg * moment * bohr / area


# ---------- density, charge and depletion criterion ----------
a, b = gaussian(sig_a, 0.0), gaussian(sig_b, gap)
S = overlap_gauss(gap)
assert abs(integral(a * b) - S) < 1e-9
n_sum = 2 * (a**2 + b**2)
n_det = determinant_density([a, a, b, b], [0, 1, 0, 1])
n_formula = 2 * (a**2 + b**2 - 2 * S * a * b) / (1 - S**2)
assert np.max(np.abs(n_det - n_formula)) < 1e-7 * np.max(n_det)
delta = n_det - n_sum
assert abs(integral(n_det) - 4) < 1e-8

near = (Z > -0.3) & (Z < 0.9) & (RHO < 0.4)
log_ratio = np.log(a / b)
margin = np.abs(log_ratio) - np.arccosh(1 / S)
clear = near & (np.abs(margin) > 1e-6)
assert np.array_equal(delta[clear] < 0, margin[clear] < 0)
largest_loss = S / (1 + S)
assert abs(np.min((delta / n_sum)[near]) + largest_loss) < 1e-4

# Antisymmetry acts between like spins only.
opposite = determinant_density([a, b], [0, 1]) - a**2 - b**2
parallel = determinant_density([a, b], [0, 0]) - a**2 - b**2
assert np.max(np.abs(opposite)) < 1e-7 * np.max(n_det)
assert np.max(np.abs(parallel - delta / 2)) < 1e-7 * np.max(n_det)

# ---------- dipole: value, zero for equal widths, reversal ----------
M = moment_gauss(gap)
assert abs(moment_by_definition(a, b) - M) < 1e-8
same = moment_by_definition(gaussian(0.08, 0), gaussian(0.08, gap))
assert abs(same) < 1e-8
swapped = moment_by_definition(gaussian(sig_b, 0), gaussian(sig_a, gap))
assert M < 0 < swapped and abs(swapped + M) < 1e-8

# ---------- kinetic energy from orthonormal orbitals ----------
alpha, beta = 1 / (4 * sig_a**2), 1 / (4 * sig_b**2)
mu = alpha * beta / (alpha + beta)
grad_a = np.array([-2 * alpha * Z * a, -2 * alpha * RHO * a])
grad_b = np.array([-2 * beta * (Z - gap) * b, -2 * beta * RHO * b])
grad_orth = (grad_b - S * grad_a) / np.sqrt(1 - S**2)
kin_def = 2 * integral(np.sum(grad_orth**2 - grad_b**2, axis=0))
kin = 2 * S**2 / (1 - S**2) * (3 * (alpha - beta)**2 / (alpha + beta)
                               + 8 * mu**2 * gap**2)
assert abs(kin_def / kin - 1) < 1e-6 and kin > 0
kin_eV = kin * rydberg * bohr**2

# ---------- work-function step from Poisson's equation ----------
plane = (delta @ ring) / area                       # electrons per nm^3
field_sum = cumulative_trapezoid(plane, z_line, initial=0)
coupling = const.e / const.epsilon_0 * 1e9          # e^2/eps0 in eV nm
step_poisson = -coupling * np.trapezoid(field_sum, z_line) \
    if hasattr(np, 'trapezoid') else -coupling * np.trapz(field_sum, z_line)
step = work_step(M)
assert abs(step_poisson / step - 1) < 1e-5


# ---------- points on the axis ----------
def axis_pair(z):
    return gaussian(sig_a, 0, z, 0.0), gaussian(sig_b, gap, z, 0.0)


def axis_delta(z):
    p, q = axis_pair(z)
    return 2 * (S**2 * (p * p + q * q) - 2 * S * p * q) / (1 - S**2)


def axis_log(z):
    p, q = axis_pair(z)
    return np.log(p / q)


z_equal = brentq(axis_log, 0, gap)
z_far = brentq(axis_log, 0.5, 1.1)
edges = [brentq(lambda z, t=t: axis_log(z) - t * np.arccosh(1 / S), lo, hi)
         for t, lo, hi in [(1, 0, z_equal), (-1, z_equal, 0.45),
                           (-1, 0.5, z_far), (1, z_far, 1.1)]]
for edge in edges:                     # the change of density reverses there
    assert axis_delta(edge - 1e-4) * axis_delta(edge + 1e-4) < 0
dens_equal = 2 * sum(p**2 for p in axis_pair(z_equal))
dens_far = 2 * sum(p**2 for p in axis_pair(z_far))
z_product = integral(Z * a * b) / integral(a * b)
assert abs(z_product - gap * sig_a**2 / (sig_a**2 + sig_b**2)) < 1e-8
displaced = integral(np.maximum(-delta, 0))

# ---------- neglected: a node in the molecular orbital ----------
p_orb = (Z - gap) * b / sig_b
assert abs(integral(p_orb**2) - 1) < 1e-8
S_p = integral(a * p_orb)
M_p = moment_by_definition(a, p_orb)
assert abs(M_p - moment_general(a, p_orb)) < 1e-8


# ---------- neglected: neighbouring pairs, filled Bloch bands ----------
def lattice_moment(spacing, nk=12):
    sites = np.arange(-6, 7) * spacing
    k = (np.arange(nk) + 0.5) * 2 * np.pi / (nk * spacing)
    phase = np.cos(np.outer(k, sites))

    def bloch(exponent):
        line = phase @ np.exp(-exponent * sites**2)
        return np.outer(line, line).ravel()

    total = 0.0
    for saa, sbb, sab in zip(bloch(alpha / 2), bloch(beta / 2),
                             S * bloch(mu)):
        over = np.array([[saa, sab], [sab, sbb]])
        zmat = np.array([[0, z_product * sab], [z_product * sab, gap * sbb]])
        total += 2 * np.trace(np.linalg.solve(over, zmat))
    return total / nk**2 - 2 * gap


spacing = np.sqrt(area)
M_lattice = lattice_moment(spacing)
assert abs(lattice_moment(4 * spacing) - M) < 1e-7

# ---------- neglected: thermal motion of the gap ----------
mode_eV, mass_u, temperature = 0.010, 16.0, 300.0
omega = mode_eV * const.e / const.hbar
thermal_arg = mode_eV * const.e / (2 * const.k * temperature)
spread = 1e9 * np.sqrt(const.hbar / (2 * mass_u * const.atomic_mass * omega)
                       / np.tanh(thermal_arg))
hx, hw = np.polynomial.hermite.hermgauss(12)
M_thermal = np.sum(hw * moment_gauss(gap + np.sqrt(2) * spread * hx)) \
    / np.sqrt(np.pi)

# ---------- real pair: Mg and CH4, Hartree-Fock ----------
r_ch, z_c = 1.09, 4.00                              # angstrom
mg_atom = [['Mg', (0.0, 0.0, 0.0)]]
ch4_atoms = [['C', (0.0, 0.0, z_c)], ['H', (0.0, 0.0, z_c - r_ch)]]
for turn in range(3):
    angle = 2 * np.pi * turn / 3
    side = r_ch * np.sqrt(8) / 3
    ch4_atoms.append(['H', (side * np.cos(angle), side * np.sin(angle),
                            z_c + r_ch / 3)])


def solve_hf(atoms, field=0.0):
    mol = gto.M(atom=atoms, basis='def2-svpd', verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-11
    if field:
        h = mf.get_hcore() + field * mol.intor('int1e_r')[2]
        mf.get_hcore = lambda *args: h
    mf.kernel()
    assert mf.converged
    return mol, mf


mol_m, mf_m = solve_hf(mg_atom)
mol_c, mf_c = solve_hf(ch4_atoms)
mol_p, mf_p = solve_hf(mg_atom + ch4_atoms)
occ = block_diag(mf_m.mo_coeff[:, mf_m.mo_occ > 0],
                 mf_c.mo_coeff[:, mf_c.mo_occ > 0])
ovl = mol_p.intor('int1e_ovlp')
D_sum = 2 * occ @ occ.T
D_anti = 2 * occ @ np.linalg.solve(occ.T @ ovl @ occ, occ.T)
D_scf = mf_p.make_rdm1()
assert abs(np.sum(D_anti * ovl) - mol_p.nelectron) < 1e-8
z_ao = mol_p.intor('int1e_r')[2]
M_frozen = np.sum(z_ao * (D_anti - D_sum)) * bohr
M_relaxed = np.sum(z_ao * (D_scf - D_sum)) * bohr
kin_pair = np.sum(mol_p.intor('int1e_kin') * (D_anti - D_sum)) * hartree
E_parts = mf_m.e_tot + mf_c.e_tot
E_frozen = (mf_p.energy_tot(D_anti) - E_parts) * hartree
E_relaxed = (mf_p.e_tot - E_parts) * hartree
assert E_frozen >= E_relaxed                       # variational principle

# ---------- neglected: depolarisation of the layer ----------
F = 0.002
z_resp = []
for f in (F, -F):
    mol_f, mf_f = solve_hf(ch4_atoms, f)
    z_resp.append(np.sum(mol_f.intor('int1e_r')[2] * mf_f.make_rdm1()))
polar = (z_resp[1] - z_resp[0]) / (2 * F) * bohr**3
N = 200
ix, iy = np.meshgrid(np.arange(-N, N + 1), np.arange(-N, N + 1))
r2 = (ix**2 + iy**2).astype(float)
r2[N, N] = np.inf
dipole_sum = np.sum(r2**-1.5) + 8 * np.sin(np.pi / 4) / (N + 0.5)
depol = 1 + polar * dipole_sum / spacing**3

# ---------- output ----------
debye = 1e-21 / const.c
print(f"metal orbital spread sigma_a       {sig_a:.2f} nm")
print(f"molecular orbital spread sigma_b   {sig_b:.2f} nm")
print(f"gap d                              {gap:.2f} nm")
print(f"area per pair                      {area:.2f} nm^2")
print(f"alpha, beta, mu                    {alpha:.2f}, {beta:.2f}, {mu:.2f} nm^-2")
print(f"overlap S                          {S:.4f}")
print(f"S^2                                {S**2:.5f}")
print(f"arccosh(1/S)                       {np.arccosh(1/S):.3f}")
print(f"gain in each orbital shape         {2*S**2/(1-S**2):.4f} electrons")
print(f"loss in overlap shape              {4*S**2/(1-S**2):.4f} electrons")
print(f"net displaced charge               {displaced:.4f} electrons")
print(f"axis point with a = b              {z_equal:.4f} nm")
print(f"density there before, after        {dens_equal:.3f}, "
      f"{dens_equal + axis_delta(z_equal):.3f} nm^-3")
print(f"largest fractional loss            {100*largest_loss:.2f} %")
print(f"main depletion zone on axis        {edges[0]:.4f} to {edges[1]:.4f} nm")
print(f"far depletion zone on axis         {edges[2]:.4f} to {edges[3]:.4f} nm")
print(f"density ratio far/main at a = b    {dens_far/dens_equal:.2e}")
print(f"midpoint of orbital centres        {gap/2:.4f} nm")
print(f"centroid of overlap charge         {z_product:.4f} nm")
print(f"electron moment M                  {M:.6f} nm")
print(f"dipole size e|M|                   {abs(M)*1e-9*const.e/debye:.3f} debye")
print(f"M with widths exchanged            {swapped:.6f} nm")
print(f"kinetic energy rise per pair       {kin_eV:.3f} eV")
print(f"work-function change               {step:.3f} eV")
print(f"same from Poisson integration      {step_poisson:.3f} eV")
print("-- effects left out of the two-orbital example --")
print(f"change at gap 0.28 nm, 0.32 nm     {work_step(moment_gauss(0.28)):.3f}, "
      f"{work_step(moment_gauss(0.32)):.3f} eV")
print(f"with neighbouring pairs            {work_step(M_lattice):.3f} eV")
print(f"mode energy, mass, temperature     {1e3*mode_eV:.0f} meV, {mass_u:.0f} u, "
      f"{temperature:.0f} K")
print(f"rms gap vibration                  {spread:.4f} nm")
print(f"with gap vibration                 {work_step(M_thermal):.3f} eV")
print(f"CH4 polarisability volume (HF)     {polar:.5f} nm^3")
print(f"square-lattice dipole sum          {dipole_sum:.3f}")
print(f"depolarisation divisor             {depol:.3f}")
print(f"with depolarisation                {step/depol:.3f} eV")
print(f"p-type orbital: overlap            {S_p:.4f}")
print(f"p-type orbital: moment M           {M_p:.6f} nm")
print(f"p-type orbital: work change        {work_step(M_p):.3f} eV")
print("-- Mg and CH4, Hartree-Fock/def2-SVPD --")
print(f"Mg-C distance, C-H length          {z_c/10:.3f}, {r_ch/10:.3f} nm")
print(f"moment, frozen determinant         {M_frozen:.6f} nm")
print(f"moment, self-consistent            {M_relaxed:.6f} nm")
print(f"kinetic change, frozen             {kin_pair:.4f} eV")
print(f"interaction energy, frozen         {E_frozen:.4f} eV")
print(f"interaction energy, relaxed        {E_relaxed:.4f} eV")
print("PASS")
```

It prints:

```
metal orbital spread sigma_a       0.10 nm
molecular orbital spread sigma_b   0.06 nm
gap d                              0.30 nm
area per pair                      0.15 nm^2
alpha, beta, mu                    25.00, 69.44, 18.38 nm^-2
overlap S                          0.1585
S^2                                0.02511
arccosh(1/S)                       2.529
gain in each orbital shape         0.0515 electrons
loss in overlap shape              0.1030 electrons
net displaced charge               0.0524 electrons
axis point with a = b              0.1584 nm
density there before, after        72.482, 62.567 nm^-3
largest fractional loss            13.68 %
main depletion zone on axis        0.0773 to 0.2702 nm
far depletion zone on axis         0.6673 to 0.8602 nm
density ratio far/main at a = b    2.30e-13
midpoint of orbital centres        0.1500 nm
centroid of overlap charge         0.2206 nm
electron moment M                  -0.007274 nm
dipole size e|M|                   0.349 debye
M with widths exchanged            0.007274 nm
kinetic energy rise per pair       0.601 eV
work-function change               -0.877 eV
same from Poisson integration      -0.877 eV
-- effects left out of the two-orbital example --
change at gap 0.28 nm, 0.32 nm     -1.272, -0.588 eV
with neighbouring pairs            -0.910 eV
mode energy, mass, temperature     10 meV, 16 u, 300 K
rms gap vibration                  0.0261 nm
with gap vibration                 -0.967 eV
CH4 polarisability volume (HF)     0.00232 nm^3
square-lattice dipole sum          9.034
depolarisation divisor             1.361
with depolarisation                -0.645 eV
p-type orbital: overlap            -0.2097
p-type orbital: moment M           -0.000722 nm
p-type orbital: work change        -0.087 eV
-- Mg and CH4, Hartree-Fock/def2-SVPD --
Mg-C distance, C-H length          0.400, 0.109 nm
moment, frozen determinant         -0.003881 nm
moment, self-consistent            -0.009715 nm
kinetic change, frozen             1.0572 eV
interaction energy, frozen         0.1415 eV
interaction energy, relaxed        0.0981 eV
PASS
```
